# Darken interdiffusion and Kirkendall marker motion with vacancies in equilibrium: a program that tests the result

```python
"""Darken interdiffusion and Kirkendall marker motion in a binary couple.

Result under test, for equal atomic volumes and vacancies in equilibrium:
    D_inter = X_B*D_A + X_A*D_B,    v = (D_A - D_B) * dX_A/dx
D_A, D_B : intrinsic diffusivities (relative to the lattice), D_i = D_i* Phi
D_i*     : tracer diffusivities; Phi : thermodynamic factor
v        : marker velocity seen from the undiffused ends of the couple
W        : regular-solution energy; T : temperature as an energy
Simulations use D_B* as unit of diffusivity, the anneal time as unit of
time, and sqrt(D_B* time) as unit of length.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_bvp, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf

# ---------------- model parameters (eV, angstrom, second) ----------------
T_eV, W_eV = 0.1, -0.1
DA_tracer, DB_tracer = 3.0e5, 1.0e5
atomic_volume, anneal_time = 12.0, 1.0e5
X_left, X_right = 0.9, 0.1
length_unit = np.sqrt(DB_tracer * anneal_time)
ratio = DA_tracer / DB_tracer
half_length, n_cells = 14.0, 300

# ---------------- thermodynamic factor from the free energy --------------
x, T, W = sp.symbols("x T W", positive=True)
g = T * (x * sp.log(x) + (1 - x) * sp.log(1 - x)) + W * x * (1 - x)
mu_A = g + (1 - x) * sp.diff(g, x)
mu_B = g - x * sp.diff(g, x)
phi_formula = 1 - 2 * W * x * (1 - x) / T
assert sp.simplify(x * sp.diff(mu_A, x) / T - phi_formula) == 0
assert sp.simplify(-(1 - x) * sp.diff(mu_B, x) / T - phi_formula) == 0
assert sp.simplify(sp.expand(mu_A - T * sp.log(x) - W * (1 - x)**2)) == 0
assert sp.simplify(sp.expand(mu_B - T * sp.log(1 - x) - W * x**2)) == 0


# ---------------- prediction: Darken equations, similarity form ----------
class DarkenCouple:
    def __init__(self, w):
        self.w = w
        grid = np.linspace(-half_length, half_length, 401)
        guess = 0.5 * (X_left + X_right) - 0.5 * (X_left - X_right) * erf(
            grid / (2 * np.sqrt(2.5)))
        flux_guess = self.inter(guess) * np.gradient(guess, grid)

        def rhs(s, y):
            slope = y[1] / self.inter(y[0])
            return np.vstack([slope, -0.5 * s * slope])

        def ends(ya, yb):
            return np.array([ya[0] - X_left, yb[0] - X_right])

        result = solve_bvp(rhs, ends, grid, np.vstack([guess, flux_guess]),
                           tol=1e-7, max_nodes=50000)
        assert result.success
        self.solution = result.sol
        self.marker = brentq(lambda s: 0.5 * s - self.velocity(s), -6, 6)

    def phi(self, X):
        return 1 - 2 * self.w * X * (1 - X)

    def inter(self, X):
        return ((1 - X) * ratio + X) * self.phi(X)

    def profile(self, s):
        return self.solution(s)[0]

    def slope(self, s):
        y = self.solution(s)
        return y[1] / self.inter(y[0])

    def velocity(self, s):
        return (ratio - 1) * self.phi(self.profile(s)) * self.slope(s)


couple = DarkenCouple(W_eV / T_eV)
ideal = DarkenCouple(0.0)

# ---------------- cells bounded by markers, fine near the contact --------
stretch = 4.0
edges0 = half_length * np.sinh(
    stretch * np.linspace(-1, 1, n_cells + 1)) / np.sinh(stretch)
width0 = np.diff(edges0)
X0 = np.where(np.arange(n_cells) < n_cells // 2, X_left, X_right)


def balance(flux):
    """Gain of each cell from the fluxes through its two markers."""
    gain = np.zeros((n_cells, flux.shape[1]))
    gain[:-1] -= flux
    gain[1:] += flux
    return gain


def marker_positions(contents):
    widths = contents.sum(axis=1)
    return -half_length + np.concatenate([[0.0], np.cumsum(widths)])


def atom_rates(t, y):
    """Intrinsic fluxes from chemical potential differences only."""
    n = y.reshape(n_cells, 2)
    h = n.sum(axis=1)
    X = n[:, 0] / h
    w = W_eV / T_eV
    pot_A = np.log(X) + w * (1 - X)**2
    pot_B = np.log(1 - X) + w * X**2
    distance = 0.5 * (h[1:] + h[:-1])
    X_face = 0.5 * (X[1:] + X[:-1])
    flux_A = -ratio * X_face * np.diff(pot_A) / distance
    flux_B = -(1 - X_face) * np.diff(pot_B) / distance
    return balance(np.column_stack([flux_A, flux_B])).ravel()


start = np.column_stack([X0 * width0, (1 - X0) * width0]).ravel()
run = solve_ivp(atom_rates, (0, 1), start, method="LSODA", rtol=1e-7,
                atol=1e-10, lband=3, uband=3, t_eval=[0.25, 1.0])
assert run.success
atoms = run.y[:, -1].reshape(n_cells, 2)
edges = marker_positions(atoms)
centers = 0.5 * (edges[1:] + edges[:-1])
X_sim = atoms[:, 0] / atoms.sum(axis=1)
marker_sim = edges[n_cells // 2]
marker_quarter = marker_positions(
    run.y[:, 0].reshape(n_cells, 2))[n_cells // 2]

profile_error = np.max(np.abs(X_sim - couple.profile(centers)))
assert profile_error < 4e-3
growth = atom_rates(1.0, run.y[:, -1]).reshape(n_cells, 2).sum(axis=1)
speed_sim = np.cumsum(growth)[:-1]
speed_darken = couple.velocity(edges[1:-1])
speed_error = (np.max(np.abs(speed_sim - speed_darken))
               / np.max(np.abs(speed_darken)))
assert speed_error < 0.015
assert marker_sim < 0 and abs(marker_sim / couple.marker - 1) < 0.01
assert abs(marker_sim / marker_quarter - 2) < 0.02

# Boltzmann-Matano analysis of the simulated profile
slope_sim = np.gradient(X_sim, centers)
moment = cumulative_trapezoid(centers, X_sim, initial=0.0)
inner = (X_sim > 0.15) & (X_sim < 0.85)
D_matano = -0.5 * moment[inner] / slope_sim[inner]
matano_rows = []
for X_probe in (0.3, 0.5, 0.7):
    measured = np.interp(X_probe, X_sim[inner][::-1], D_matano[::-1])
    assert abs(measured / couple.inter(X_probe) - 1) < 0.015
    matano_rows.append((X_probe, measured, couple.inter(X_probe)))

# both intrinsic diffusivities recovered from profile and marker shift
X_mark = np.interp(marker_sim, centers, X_sim)
slope_mark = np.interp(marker_sim, centers, slope_sim)
D_mark = np.interp(marker_sim, centers[inner], D_matano)
difference = 0.5 * marker_sim / slope_mark
DA_found = D_mark + X_mark * difference
DB_found = D_mark - (1 - X_mark) * difference
assert abs(DA_found / (ratio * couple.phi(X_mark)) - 1) < 0.02
assert abs(DB_found / couple.phi(X_mark) - 1) < 0.03

# ---------------- explicit vacancies with a finite source rate -----------
XV_eq = 1.0e-4
jump_A, jump_B = ratio / XV_eq, 1.0 / XV_eq
D_vacancy = 0.5 * (jump_A + jump_B)      # at equal composition


def exchange_fluxes(n):
    """Atoms hop into vacancies of the neighbouring cell."""
    h = n.sum(axis=1)
    XA, XB, XV = (n / h[:, None]).T
    distance = 0.5 * (h[1:] + h[:-1])
    flux_A = jump_A * (XA[:-1] * XV[1:] - XA[1:] * XV[:-1]) / distance
    flux_B = jump_B * (XB[:-1] * XV[1:] - XB[1:] * XV[:-1]) / distance
    return np.column_stack([flux_A, flux_B, -flux_A - flux_B]), distance


def run_with_vacancies(source_rate):
    def rates(t, y):
        n = y.reshape(n_cells, 3)
        gain = balance(exchange_fluxes(n)[0])
        gain[:, 2] += source_rate * (XV_eq * n.sum(axis=1) - n[:, 2])
        return gain.ravel()

    fractions = np.column_stack([X0 * (1 - XV_eq), (1 - X0) * (1 - XV_eq),
                                 np.full(n_cells, XV_eq)])
    out = solve_ivp(rates, (0, 1), (fractions * width0[:, None]).ravel(),
                    method="LSODA", rtol=1e-6, atol=1e-11, lband=5, uband=5,
                    t_eval=[1.0])
    assert out.success
    return out.y[:, -1].reshape(n_cells, 3)


sink_lengths = [0.005, 1.0, 5.0]
sink_shifts = []
for sink_length in sink_lengths:
    final = run_with_vacancies(D_vacancy / sink_length**2)
    sink_shifts.append(marker_positions(final)[n_cells // 2])
assert abs(sink_shifts[0] / ideal.marker - 1) < 0.02
assert abs(sink_shifts[0]) > abs(sink_shifts[1]) > abs(sink_shifts[2])

blocked = run_with_vacancies(0.0)
flux, distance = exchange_fluxes(blocked)
frac = blocked / blocked.sum(axis=1)[:, None]
face = 0.5 * (frac[1:] + frac[:-1])
gradient = np.diff(frac[:, 0]) / distance
steep = np.abs(gradient) > 0.05
D_blocked = -flux[:, 0][steep] / gradient[steep]
XA_f, XB_f, XV_f = face[steep].T
DA_f, DB_f = jump_A * XV_f, jump_B * XV_f
no_source_law = DA_f * DB_f / (XA_f * DA_f + XB_f * DB_f)
darken_law = XB_f * DA_f + XA_f * DB_f
assert np.max(np.abs(D_blocked / no_source_law - 1)) < 0.015
assert np.min(darken_law / D_blocked) > 1.1
mid = np.argmin(np.abs(XA_f - 0.5))

# ---------------- worked example in eV, angstrom, second -----------------
s_K = couple.marker
X_K = float(couple.profile(s_K))
phi_K = couple.phi(X_K)
DA_K, DB_K = DA_tracer * phi_K, DB_tracer * phi_K
D_K = couple.inter(X_K) * DB_tracer
slope_K = float(couple.slope(s_K)) / length_unit
v_K = (DA_K - DB_K) * slope_K
x_K = s_K * length_unit
density = 1 / atomic_volume
JA, JB = -density * DA_K * slope_K, density * DB_K * slope_K
to_um = constants.angstrom / constants.micro
kelvin = T_eV * constants.e / constants.k

print(f"Temperature T = {T_eV:.3f} eV (= {kelvin:.0f} K)")
print(f"Regular-solution energy W = {W_eV:.3f} eV")
print(f"Tracer diffusivity D_A* = {DA_tracer:.3e} A^2/s")
print(f"Tracer diffusivity D_B* = {DB_tracer:.3e} A^2/s")
print(f"Atomic volume = {atomic_volume:.1f} A^3")
print(f"Anneal time = {anneal_time:.3e} s")
print(f"End compositions X_A: left {X_left:.2f}, right {X_right:.2f}")
print(f"Length unit sqrt(D_B* t) = {length_unit:.4e} A")
print("-- Contact-plane marker, Darken equations --")
print(f"X_A at marker = {X_K:.4f}")
print(f"Thermodynamic factor Phi = {phi_K:.4f}")
print(f"Intrinsic D_A = {DA_K:.4e} A^2/s")
print(f"Intrinsic D_B = {DB_K:.4e} A^2/s")
print(f"Interdiffusion coefficient = {D_K:.4e} A^2/s"
      f" (= {D_K * constants.angstrom**2:.3e} m^2/s)")
print(f"Gradient dX_A/dx = {slope_K:.4e} 1/A")
print(f"Lattice-frame flux J_A = {JA:.4e} 1/(A^2 s)")
print(f"Lattice-frame flux J_B = {JB:.4e} 1/(A^2 s)")
print(f"Vacancy flux J_V = {-(JA + JB):.4e} 1/(A^2 s)")
print(f"End-frame flux of A = {JA + density * X_K * v_K:.4e} 1/(A^2 s)")
print(f"Marker velocity v = {v_K:.4f} A/s")
print(f"Marker shift x_K = {x_K:.4e} A (= {x_K * to_um:.3f} um)")
print("-- Marker-cell simulation --")
print(f"Marker shift, simulated = {marker_sim * length_unit:.4e} A")
print(f"Shift ratio, full time / quarter time = "
      f"{marker_sim / marker_quarter:.4f}")
print(f"Largest profile difference in X_A = {profile_error:.1e}")
print(f"Largest velocity difference / peak velocity = {speed_error:.1e}")
for X_probe, measured, predicted in matano_rows:
    print(f"X_A={X_probe:.1f}: D_inter Matano {measured * DB_tracer:.4e},"
          f" Darken {predicted * DB_tracer:.4e} A^2/s")
print(f"Recovered D_A at marker = {DA_found * DB_tracer:.3e} A^2/s")
print(f"Recovered D_B at marker = {DB_found * DB_tracer:.3e} A^2/s")
print("-- Ideal solution (W = 0) with explicit vacancies --")
print(f"Equilibrium vacancy fraction = {XV_eq:.1e}")
print(f"Darken marker shift = {ideal.marker * length_unit:.4e} A")
for sink_length, shift in zip(sink_lengths, sink_shifts):
    print(f"Sink length {sink_length * length_unit:.2e} A:"
          f" marker shift {shift * length_unit:.4e} A")
print("No sources, face nearest X_A = 0.5:")
print(f"  X_A = {XA_f[mid]:.4f}, X_V/X_V,eq = {XV_f[mid] / XV_eq:.4f}")
print(f"  D simulated = {D_blocked[mid] * DB_tracer:.4e} A^2/s")
print(f"  D no-source law = {no_source_law[mid] * DB_tracer:.4e} A^2/s")
print(f"  D Darken law = {darken_law[mid] * DB_tracer:.4e} A^2/s")
print(f"  X_V/X_V,eq at left end = {frac[0, 2] / XV_eq:.4f}")
print(f"  X_V/X_V,eq at right end = {frac[-1, 2] / XV_eq:.4f}")
print("verified")
```

Printed output:

```
Temperature T = 0.100 eV (= 1160 K)
Regular-solution energy W = -0.100 eV
Tracer diffusivity D_A* = 3.000e+05 A^2/s
Tracer diffusivity D_B* = 1.000e+05 A^2/s
Atomic volume = 12.0 A^3
Anneal time = 1.000e+05 s
End compositions X_A: left 0.90, right 0.10
Length unit sqrt(D_B* t) = 1.0000e+05 A
-- Contact-plane marker, Darken equations --
X_A at marker = 0.5736
Thermodynamic factor Phi = 1.4892
Intrinsic D_A = 4.4675e+05 A^2/s
Intrinsic D_B = 1.4892e+05 A^2/s
Interdiffusion coefficient = 2.7593e+05 A^2/s (= 2.759e-15 m^2/s)
Gradient dX_A/dx = -1.3143e-06 1/A
Lattice-frame flux J_A = 4.8932e-02 1/(A^2 s)
Lattice-frame flux J_B = -1.6311e-02 1/(A^2 s)
Vacancy flux J_V = -3.2621e-02 1/(A^2 s)
End-frame flux of A = 3.0222e-02 1/(A^2 s)
Marker velocity v = -0.3915 A/s
Marker shift x_K = -7.8291e+04 A (= -7.829 um)
-- Marker-cell simulation --
Marker shift, simulated = -7.8278e+04 A
Shift ratio, full time / quarter time = 2.0002
Largest profile difference in X_A = 7.4e-06
Largest velocity difference / peak velocity = 2.1e-04
X_A=0.3: D_inter Matano 3.4084e+05, Darken 3.4080e+05 A^2/s
X_A=0.5: D_inter Matano 3.0005e+05, Darken 3.0000e+05 A^2/s
X_A=0.7: D_inter Matano 2.2725e+05, Darken 2.2720e+05 A^2/s
Recovered D_A at marker = 4.468e+05 A^2/s
Recovered D_B at marker = 1.490e+05 A^2/s
-- Ideal solution (W = 0) with explicit vacancies --
Equilibrium vacancy fraction = 1.0e-04
Darken marker shift = -6.5390e+04 A
Sink length 5.00e+02 A: marker shift -6.5284e+04 A
Sink length 1.00e+05 A: marker shift -3.8282e+04 A
Sink length 5.00e+05 A: marker shift -1.2448e+04 A
No sources, face nearest X_A = 0.5:
  X_A = 0.5000, X_V/X_V,eq = 1.0001
  D simulated = 1.5000e+05 A^2/s
  D no-source law = 1.5002e+05 A^2/s
  D Darken law = 1.9998e+05 A^2/s
  X_V/X_V,eq at left end = 1.4000
  X_V/X_V,eq at right end = 0.6000
verified
```
